Second-order field shift of the ground subband in a hard-wall film

Q: A uniform field across a thin film raises the potential energy on one side and lowers it by the same amount on the other. The ground state is symmetric, so the two effects should cancel. Why would the ground subband move at all?

A: They cancel at first order in the field, but the field also deforms the state. To see what follows, take a film occupying −L/2 < z < L/2, with walls the electron cannot enter. The band is parabolic with constant mass m, in units of the free-electron mass, and motion in the plane separates off. The field is uniform and fixed, and we follow one electron. In atomic units, where ħ, the electron mass and the elementary charge equal 1, the motion across the film obeys

H = −(1/2m) d²/dz² + Fz, ψ(±L/2) = 0.

Here F is the magnitude of charge times field, so Fz is a potential energy. Energies are measured from the band edge at the midplane, z = 0. Without the field the ground state is

ψ₀ = N cos kz, N = √(2/L), k = π/L, E₀ = k²/(2m).

The first-order shift is F∫zψ₀² dz. Its integrand is odd, so it vanishes. That is your cancellation, and it holds for a state that has not yet responded.

Q: Then the response could give any power of the field and of the thickness. What can be said before solving anything?

A: Measure length in units of the thickness, z = Lx. Then d²/dz² = L⁻² d²/dx², and

H = (1/mL²) [−½ d²/dx² + f x], f = mFL³.

The walls are now at x = ±½, so the bracket contains one parameter, f. Its lowest eigenvalue ε(f) gives E = ε(f)/(mL²). Reflecting x → −x turns f into −f and leaves the walls in place, so ε is even in f. The level is isolated and the perturbation x is bounded, so ε has a power series near f = 0:

ε(f) = π²/2 + ε₂f² + ε₄f⁴ + …

The first field-dependent term in E is therefore

ΔE₂ = ε₂ f²/(mL²) = ε₂ m F²L⁴.

The next is ε₄m³F⁴L¹⁰. The fourth power of thickness comes from six powers in f² and two lost in the energy unit 1/(mL²).

Q: Scaling leaves the number ε₂ open. It could be positive, or zero.

A: Its sign follows from second-order perturbation theory,

ΔE₂ = −F² Σₙ |z₁ₙ|²/(Eₙ − E₁), n = 2, 3, …

Here the field-free states are numbered from n = 1, so E₁ is the ground energy called E₀ above. Every denominator is positive because state 1 is the lowest, and z₁₂ is not zero, as its value below shows. So ε₂ < 0. There is also a statement at any field: with ψ₀ as trial state, the variational principle gives E(F) ≤ ⟨ψ₀|H|ψ₀⟩ = E₀.

This argument belongs to the ground subband. The second subband is pushed upward by the level below it and downward by the levels above it. In units of mF²L⁴ the two parts of the corresponding sum are +0.002192 and −0.001537, and the net shift is +0.000654 mF²L⁴. This sign is a weak-field result: with all orders included, the second level drops below its field-free value beyond f ≈ 107.

Q: An infinite sum is not a closed result. Can the number be found without it?

A: Yes, by solving for the deformed state. Write ψ = ψ₀ + ψ₁ + ψ₂ + …, where the subscript counts powers of F. The first-order part of the Schrödinger equation, with zero first-order energy, is

(H₀ − E₀)ψ₁ = −Fzψ₀,

where H₀ is the Hamiltonian without the field. Multiplying by −2m gives

ψ₁″ + k²ψ₁ = 2mFN z cos kz.

The source is odd, so we need an odd solution that vanishes at the walls. Try

ψ₁ = a z cos kz + (b z² + c) sin kz.

Apply the operator d²/dz² + k² to each piece:

z cos kz → −2k sin kz
z² sin kz → 2 sin kz + 4kz cos kz
sin kz → 0.

Matching the terms in z cos kz gives 4kb = 2mFN, hence b = mFN/(2k). The terms in sin kz must cancel, 2b − 2ka = 0, hence a = b/k = mFN/(2k²). At z = L/2 we have kz = π/2, so the cosine is 0 and the sine is 1. The wall condition is then bL²/4 + c = 0, or c = −bL²/4. Oddness takes care of the other wall. Thus

ψ₁ = (mFN/2k²) [z cos kz + k(z² − L²/4) sin kz].

Q: Could one add another solution to it?

A: The difference of two solutions obeys the equation without the source and vanishes at both walls, so it is a multiple of ψ₀. Such a multiple changes the normalization and not the energy. We exclude it by requiring ψ₁ to be orthogonal to ψ₀, which an odd function is.

Q: How does the energy follow from ψ₁?

A: The second-order part of the Schrödinger equation is

(H₀ − E₀)ψ₂ + Fzψ₁ = ΔE₂ψ₀.

Multiply by ψ₀ and integrate. The first term drops out, because H₀ can be moved onto ψ₀ when both functions vanish at the walls. With N² = 2/L this leaves

ΔE₂ = ∫ψ₀ Fz ψ₁ dz = (mF²/Lk²)(I₁ + I₂),

I₁ = ∫z² cos² kz dz,
I₂ = k∫z(z² − L²/4) sin kz cos kz dz.

All integrals run from −L/2 to L/2. At the limits 2kz = ±π, so sin 2kz = 0 and cos 2kz = −1. Integrating by parts three times,

∫z sin 2kz dz = [−z cos 2kz/(2k)] + (1/2k)∫cos 2kz dz = L/(2k),

∫z² cos 2kz dz = [z² sin 2kz/(2k)] − (1/k)∫z sin 2kz dz = −L/(2k²),

∫z³ sin 2kz dz = [−z³ cos 2kz/(2k)] + (3/2k)∫z² cos 2kz dz = L³/(8k) − 3L/(4k³).

Since cos² kz = ½(1 + cos 2kz) and ∫z² dz = L³/12,

I₁ = L³/24 − L/(4k²).

Since sin kz cos kz = ½ sin 2kz,

I₂ = (k/2)[L³/(8k) − 3L/(4k³) − (L²/4)(L/2k)] = −3L/(8k²).

The two L³ terms in I₂ cancel. Adding, and putting k = π/L,

I₁ + I₂ = L³/24 − 5L³/(8π²) = L³(π² − 15)/(24π²).

The prefactor is mF²/(Lk²) = mF²L/π². Therefore

ΔE₂ = −C m F²L⁴, C = (15 − π²)/(24π⁴) = 0.0021945.

Because π² is about 9.87, C is positive and the shift is negative, as the sum required.

Q: C is strangely small. Have you lost a factor?

A: The sum over states gives it by a separate route. Put u = z + L/2, so that the states are √(2/L) sin(nπu/L). The constant L/2 drops out of z₁ₙ by orthogonality, and the product of sines becomes a difference of cosines:

z₁ₙ = (1/L)∫₀ᴸ u {cos[(n−1)πu/L] − cos[(n+1)πu/L]} du.

For odd q, ∫₀ᴸ u cos(qπu/L) du = −2L²/(q²π²); for even nonzero q it is zero. Hence odd n do not contribute, and for even n

z₁ₙ = −(2L/π²)[1/(n−1)² − 1/(n+1)²] = −8nL/[π²(n² − 1)²].

With Eₙ − E₁ = π²(n² − 1)/(2mL²), the sum becomes

C = (128/π⁶) Σ n²/(n² − 1)⁵, n = 2, 4, 6, …

The n = 2 term is (128/π⁶)(4/243), which is 99.87 % of C. The smallness has two visible sources: |z₁₂| = 16L/(9π²) is about 0.18L, and it enters squared, while the gap 3π²/(2mL²) is about 15 in units of 1/(mL²).

Q: Both routes are perturbation theory. Is there a check outside it?

A: The full problem has Airy-function solutions. With s = (2mF)^(1/3)(z − E/F), the Schrödinger equation becomes d²ψ/ds² = sψ, so ψ is a combination of Ai(s) and Bi(s). It vanishes at both walls, where s = s₋ and s = s₊, if

Ai(s₋)Bi(s₊) − Ai(s₊)Bi(s₋) = 0.

Solving this numerically for m = 1, L = 1 and F = 0.2 gives −ΔE/(mF²L⁴) = 0.0021945. Raising m, F and L by 20 % one at a time, with the other two held fixed, gives powers of 1.0000, 2.0000 and 4.0000.

Q: What does the electron do physically? If it just slides downhill, I would expect the energy to fall by F times its displacement.

A: In a weak field it falls by half of that. For a normalized eigenstate dE/dF = ⟨∂H/∂F⟩ = ⟨z⟩, because the change of the state itself does not contribute at first order. So, to leading order,

⟨z⟩ = −2C m F L⁴.

The potential energy changes by F⟨z⟩ = −2CmF²L⁴, while the total changes by −CmF²L⁴. The remaining +CmF²L⁴ is kinetic energy, the cost of deforming the wave function. The ratio of one half belongs to the quadratic regime: at f = 84, for instance, the energy falls by 0.62 of F times the displacement. The film behaves as a polarizable object, which gets softer as L⁴: the squared matrix element grows as L², and the inverse gap as mL².

Q: In a transistor the field usually raises the quantized level above the band edge at the surface. You say it falls.

A: The two statements use different zeros. The lowest point of the band edge lies at the wall z = −L/2, at energy −FL/2. Measured from there, the level is E + FL/2, and

d(E + FL/2)/dF = ⟨z⟩ + L/2 > 0,

since the electron is inside the film. So the level rises from the lower corner and falls from the midplane. A negative shift means something once the reference has been named.

Q: How weak is weak? "Small f" does not tell me whether f = 10 is acceptable.

A: The next term decides. Work in scaled units and let R = Σ |n⟩⟨n|/(eₙ − e₁), summed over the excited states, where eₙ = n²π²/2 are the field-free levels. Write χ₀ for the field-free state and χⱼ for the coefficient of fʲ in the state, kept orthogonal to χ₀. The successive orders give

χ₁ = −R x χ₀, χ₂ = −R x χ₁, χ₃ = −R x χ₂ + ε₂ R χ₁.

Then ε₄ = ⟨χ₀|x|χ₃⟩. Using ⟨χ₀|xR = −⟨χ₁|,

ε₄ = −⟨χ₁|x R x|χ₁⟩ + |ε₂| ⟨χ₁|χ₁⟩.

The two terms compete. Numerically the second wins, and ε₄ = 1.78 × 10⁻⁷. The correction relative to the quadratic term is −(ε₄/C)f², or about −8.1 × 10⁻⁵ f². At f = 10 it removes roughly 1 % of the lowering. By this leading estimate it reaches 10 % near f = 35; with all orders included, the reduction there is about 8 %.

Q: Give me a film, with numbers I could meet in a device.

A: Take InP between two aluminium oxide layers. Its lowest conduction valley has a nearly isotropic mass, which suits a single m. With rough typical values, m = 0.08 and the gap is 1.34 eV. Let L = 10 nm and the field in the film be 0.1 MV/cm, so F = 0.010 eV/nm and FL = 0.10 eV.

The field-free level is E₁ = 0.0470 eV. Restoring ħ, E₁ = π²ħ²/(2mL²), so the energy unit is

ħ²/(mL²) = 2E₁/π² = 0.0940/9.870 = 0.00952 eV.

The field strength is f = FL/(ħ²/mL²) = 0.10/0.00952 = 10.5. The shift is

ΔE₂ = −0.0021945 × 10.5² × 0.00952 eV = −0.0023 eV.

To leading order the mean displacement is 2ΔE₂/F = −0.0046/0.010 = −0.46 nm; with all orders it is −0.45 nm. The fourth-order term is +0.00002 eV, about 1 % of the shift. From the lower corner the level rises by 0.050 − 0.0023 = 0.048 eV.

Q: The shift is a tenth of kT at room temperature. Why care about it?

A: In this model temperature does not move the subband edge; kT sets how strongly the population responds when the edge moves. Scattering, which would broaden the edge, is left out. At 300 K, kT = 0.0259 eV. If the Fermi level is fixed relative to the midplane band edge and the electrons are nondegenerate, lowering the level multiplies the first-subband density by exp(0.0023/0.0259), about 1.09. That is a 9 % change.

Q: And if I double the thickness, do I gain a factor of sixteen?

A: Not at this field. With mass and field held fixed, the law gives −0.00014 eV at 5 nm, −0.0023 eV at 10 nm and −0.0369 eV at 20 nm. Diagonalizing the full hard-wall Hamiltonian gives −0.00014, −0.0023 and −0.0270 eV. At 20 nm f is 84, and the law overstates the lowering by 37 % of the full value.

The thick film has its own limit. The electron sits against the lower wall and hardly reaches the other one. Let u be the distance from that wall. The decaying solution is Ai[(2mF)^(1/3)(u − E_c/F)], with E_c measured from the corner. It must vanish at u = 0, and the first zero of Ai is at −2.338, so

E_c = 2.338 (ħ²F²/2m)^(1/3).

From E₁ above, ħ²/2m = 0.0470 × 100/9.870 = 0.476 eV nm². With F² = 10⁻⁴ eV²/nm² this gives E_c = 0.085 eV. The drop FL is 0.20 eV, so the electron does turn back well before the far wall. From the midplane the level is at 0.085 − 0.100 = −0.015 eV. Without the field it was at 0.0470/4 = 0.012 eV. The shift is −0.027 eV, in agreement with the diagonalization. For thicker films the midplane shift tends toward −FL/2 plus a constant, linear in L in place of L⁴.

Q: An oxide is not an infinite wall, and a light electron leaks into it.

A: That is the largest error found here. Take a barrier of 2.5 eV and an oxide mass of 0.20, both rough, with the field in the film unchanged and with ψ and ψ′/m continuous at the walls. Then E₁ falls from 0.047 to 0.036 eV, and the shift grows from −0.0023 to −0.0037 eV, 64 % larger than the hard-wall value. That percentage depends on the rough inputs: it is 40 % for an oxide mass of 0.08, 91 % for 0.40, and 73 % for mass 0.20 with a 2.0 eV barrier.

Much of this can be absorbed in an effective thickness, defined as the hard-wall thickness with the same field-free level:

L_eff = L √(0.0470/0.0363) = 11.4 nm.

The extra 1.4 nm is not the depth the electron reaches into the oxide, which holds only about 0.2 % of the probability. There ψ decays as exp(−κu), with u the depth into the oxide and κ = 3.6 per nm. Continuity of ψ′/m then fixes |ψ′/ψ| = (m/m_ox)κ on the film side, so the film wave extrapolates to zero a distance of about m_ox/(mκ) = 0.70 nm beyond each wall. This length grows with the oxide mass m_ox, although the decay length 1/κ shrinks.

The law at L_eff gives −0.0039 eV, within 3 % of the finite-barrier result for this film. The agreement worsens as L_eff departs from L: with the same barrier the error is 5 % at 5 nm and 11 % at 3 nm, and for a 5 nm well only 0.25 eV deep it is about a third. A change of 14 % in thickness becomes a large change in the shift because of the fourth power.

Q: What else would a real device do to your number?

A: Each of the following was added alone to the 10 nm hard-wall film, at the same field.

A nonparabolic band, E(1 + αE) = parabolic energy with α = 0.63 per eV, gives −0.0026 eV, 13 % larger in magnitude. The hard-wall states are unchanged in this model, but the gaps between them shrink. The correction grows in thinner films, to about 45 % at 5 nm. A channel charge of 10¹¹ per cm² also bends the band edge inside the film, so for this effect energies are measured from the mean band edge at the two walls. Treated in the Hartree approximation, with the external field held fixed, the charge then raises E₁ by 0.002 eV and reduces the field shift by 1 %. Dielectric images, in a nearest-image estimate with thick oxides, do about the same. Metal gates behind thin oxides reverse the sign: with metal behind 3 nm of oxide on both sides, the images lower E₁ by about 0.004 eV and change the field shift by about 0.1 %. Exchange is left out of the charge figure; an unscreened estimate lowers the subband edge by a similar 0.002 eV, so the net effect of the charge on E₁ is known only in order of magnitude.

A thickness step of 0.29 nm lowers E₁ by 0.0026 eV, slightly more than the field does in the hard-wall film, and makes the shift 12 % larger. With the oxide barrier the order reverses: 0.0018 eV from the step against 0.0037 eV from the field. The second subband holds about 0.4 % of the first one's population with hard walls, and a little over 1 % with the oxide barrier. The occupation at the subband edge is 0.11, so the nondegenerate estimate above is fair but not precise. Tunnelling through 3 nm of oxide gives a level width of order 10⁻¹¹ eV for oxide mass 0.20; it runs from about 10⁻⁸ eV for 0.08 to 10⁻¹⁵ eV for 0.40, negligible in each case.

Q: So how close is this to a transistor that someone would build?

A: The thickness and field are plausible for a thin III–V channel near or below threshold. The field is about a fifth of a rough breakdown field of 0.5 MV/cm, and the drop across the film is far below the band gap. The density of 10¹¹ per cm² is low, and a fuller channel would change the picture. Scaling the Hartree effect linearly, 10¹² per cm² would raise E₁ by about 0.02 eV, again measured from the mean band edge at the walls, which is no longer small beside E₁ itself. The field-free state must then be found together with the charge.

The assumption that fails most clearly is the hard wall: for these parameters it puts the shift at −0.0023 eV where the finite barrier gives −0.0037 eV. For a quick estimate I would use the law with the effective thickness, provided f at that thickness is still well below 35, the channel charge is low, and L_eff exceeds L only modestly, as in this film. For films of a few nanometres or shallow barriers the full problem should be solved. The numerical output below lists the hard-wall values and the baseline value of each added effect for the 10 nm film; the variations around those cases are not listed there.

Table of computed values

```
Coefficient C: 0.0021945 (dimensionless)
C from Airy condition at f=0.2: 0.0021945
Share of C from second subband: 99.87 %
Fitted powers of m, F, L: 1.0000, 2.0000, 4.0000
Fourth-order coefficient c4: 1.7768e-07 (dimensionless)
Second-subband shift / (m F^2 L^4): +0.000654
InP film, rough material parameters
Mass: 0.08 electron masses; gap: 1.34 eV
Thickness: 10.0 nm; field: 0.10 MV/cm
Potential-energy slope F: 0.0100 eV/nm
Field strength f: 10.499 (dimensionless)
Field-free E1: 0.04700 eV; E2: 0.18802 eV
Drop across film F*L: 0.1000 eV
Quadratic-law shift: -0.002304 eV
Fourth-order correction: +0.000021 eV
Hard-wall shift, all orders: -0.002284 eV
Level rise from lower corner: 0.04772 eV
Mean displacement, linear: -0.4608 nm = -4.608 angstrom
L=5 nm: f=1.31, law -0.000144 eV, all orders -0.000144 eV
L=10 nm: f=10.50, law -0.002304 eV, all orders -0.002284 eV
L=20 nm: f=83.99, law -0.036864 eV, all orders -0.026995 eV
Neglected effects, each added alone to the hard-wall film
Oxide barrier: 2.5 eV, mass 0.20, layer 3.0 nm
Finite barrier: E1 0.03634 eV, shift -0.003744 eV
Effective thickness from E1: 11.373 nm
Law at effective thickness: -0.003854 eV
Nonparabolicity alpha: 0.632 1/eV
Nonparabolic: E1 0.04569 eV, shift -0.002592 eV
Channel density: 1.0e+11 cm^-2
Channel charge: E1 0.04912 eV, shift -0.002260 eV
Permittivities, film and oxide: 12.5, 9.0
Image forces: E1 0.04929 eV, shift -0.002265 eV
Thickness step: 0.29 nm; E1 change -0.00261 eV
Law after thickness step: -0.002583 eV
Temperature: 300 K; kT: 0.02585 eV
Second/first population, Boltzmann: 0.00428
Occupation at subband edge: 0.1093
Oxide tunnelling factor: 4.46e-10
Tunnelling level width, rough: 1.3e-11 eV
Rough breakdown field: 0.50 MV/cm
Field / breakdown field: 0.20
```
